# A failing check and its repair

Subject: Honeycomb Kane-Mele bands from layer orbitals in twisted dichalcogenide homobilayers.

```python
"""
Result under test: the two lowest hole bands of one valley of a twisted
semiconductor homobilayer form a Haldane honeycomb model (with the reversed
valley: Kane-Mele) if they permit Wannier orbitals on the layer wells A and B.

h = [[p^2/2m + U_b, T], [T*, p^2/2m + U_t]],  T = -w sum_j exp(i q_j.r)
U_b = -2V sum_j sin(g_j.r),  U_t(r) = U_b(-r),  g1=q1-q2, g2=q2-q3, g3=q3-q1
g1, g2 are dual to the moire vectors a1, a2; momenta are given as fractions of
g1, g2 and positions as fractions of a1, a2.  Layer b has p = k+G and layer t
has p = k-q1+G.  k' = k+q1 is the momentum measured from the gamma point.
t1, t2, t3: hoppings to first, second, third neighbours; phi: phase of t2,
<A|h|A+a1> = -t2 exp(i phi).  Energies in meV, lengths in nm.
"""
import numpy as np
from scipy.linalg import eigh
from scipy import constants as sc

MASS, A0, V, W, THETA = 0.6, 0.35, 10.0, 8.0, 1.2
HB2M = sc.hbar**2 / (2 * MASS * sc.m_e) / sc.e * 1e3 * 1e18   # meV nm^2
NK, NG, CUT = 12, 9, 27.3          # k mesh, index range, cutoff |p|^2/g^2
rng = np.arange(-NG, NG + 1)
n1, n2 = np.meshgrid(rng, rng, indexing="ij")
S = len(rng)
fr = (np.arange(NK) - NK // 2) / NK
KX, KY = np.meshgrid(fr, fr, indexing="ij")
SITE = np.array([[1/3, 1/3], [2/3, -1/3]])       # A and B in the home cell
Q = np.array([[2/3, 1/3], [-1/3, 1/3], [-1/3, -2/3]])
DELTA = np.array([[1/3, -2/3], [1/3, 1/3], [-2/3, 1/3]])
SECOND = np.array([[1, 0], [-1, 1], [0, -1]])


def period(theta):
    return A0 / (2 * np.sin(np.radians(theta) / 2))


def gsize(theta):
    return 4 * np.pi / (np.sqrt(3) * period(theta))


def norm2(x, y, layer):
    px, py = n1 + x - layer * 2/3, n2 + y - layer / 3
    return px**2 + py**2 - px * py


def bloch(x, y, theta, w, nb=3):
    """Lowest nb levels and plane-wave coefficients at k = x g1 + y g2."""
    lab = -np.ones((2, S, S), dtype=int)
    kin, count = [], 0
    for layer in (0, 1):
        p2 = norm2(x, y, layer)
        mask = p2 < CUT
        num = int(mask.sum())
        lab[layer][mask] = np.arange(count, count + num)
        kin.append(p2[mask])
        count += num
    h = np.diag(HB2M * gsize(theta)**2 * np.concatenate(kin)).astype(complex)
    for layer, sign in ((0, 1), (1, -1)):
        for d in ((1, 0), (0, 1), (-1, -1)):
            src = lab[layer]
            dst = np.roll(src, (-d[0], -d[1]), axis=(0, 1))
            ok = (src >= 0) & (dst >= 0)
            h[dst[ok], src[ok]] += sign * 1j * V
            h[src[ok], dst[ok]] -= sign * 1j * V
    for d in ((0, 0), (1, 0), (1, 1)):
        src = lab[0]
        dst = np.roll(lab[1], (-d[0], -d[1]), axis=(0, 1))
        ok = (src >= 0) & (dst >= 0)
        h[src[ok], dst[ok]] -= w
        h[dst[ok], src[ok]] -= w
    e, vec = eigh(h, subset_by_index=[0, nb - 1])
    c = np.zeros((nb, 2, S, S), dtype=complex)
    c[:, lab >= 0] = vec[lab[lab >= 0]].T
    return e, c


def mesh(theta, w):
    e = np.zeros((NK, NK, 3))
    c = np.zeros((NK, NK, 3, 2, S, S), dtype=complex)
    for i in range(NK):
        for j in range(NK):
            e[i, j], c[i, j] = bloch(fr[i], fr[j], theta, w)
    return e, c


def chern(c, bands):
    """Lattice Chern number of a group of bands, with A = i<u|grad u>."""
    u = c[:, :, bands]
    right, up = np.roll(u, -1, axis=0), np.roll(u, -1, axis=1)
    right[-1] = np.roll(right[-1], -1, axis=3)
    up[:, -1] = np.roll(up[:, -1], -1, axis=4)

    def link(other):
        return np.linalg.det(np.einsum("xymlij,xynlij->xymn", u.conj(), other))
    l1, l2 = link(right), link(up)
    loop = l1 * np.roll(l2, -1, 0) * np.roll(l1, -1, 1).conj() * l2.conj()
    return -np.angle(loop).sum() / (2 * np.pi)


def well_quantum(theta):
    return np.sqrt(2 * HB2M * 1.5 * np.sqrt(3) * V) * gsize(theta)


def projection(x, y, theta, c):
    """Overlap of the two lowest bands with Gaussian orbitals on A and B."""
    width2 = 2 * HB2M / well_quantum(theta) * gsize(theta)**2
    m = np.zeros((2, 2), dtype=complex)
    for s in (0, 1):
        p2 = norm2(x, y, s)
        g = np.where(p2 < CUT, np.exp(-width2 * p2 / 2), 0)
        g = g / np.linalg.norm(g)
        g = g * np.exp(-2j * np.pi * (n1 * SITE[s, 0] + n2 * SITE[s, 1]))
        m[:, s] = np.einsum("mij,ij->m", c[:2, s].conj(), g)
    return m


def wannier(theta, e, c):
    hw = np.zeros((NK, NK, 2, 2), dtype=complex)
    orb = np.zeros((NK, NK, S, S), dtype=complex)
    smin = 1.0
    for i in range(NK):
        for j in range(NK):
            left, s, right = np.linalg.svd(
                projection(fr[i], fr[j], theta, c[i, j]))
            rot = left @ right
            smin = min(smin, s[-1])
            hw[i, j] = rot.conj().T @ np.diag(e[i, j, :2]) @ rot
            orb[i, j] = np.einsum("m,mij->ij", rot[:, 0], c[i, j, :2, 0])
    return hw, orb, smin


def wave(x, y, d):
    return np.exp(2j * np.pi * ((x + 2/3) * d[0] + (y + 1/3) * d[1]))


def hop(hw, a, b, d):
    return np.mean(wave(KX, KY, d).conj() * hw[:, :, a, b])


# ---- bands and Wannier hoppings of the worked example ----
e, c = mesh(THETA, W)
hw, _, smin = wannier(THETA, e, c)
assert smin > 0.3
gap23 = (e[:, :, 2] - e[:, :, 1]).min()
assert gap23 > 0
ch = [chern(c, [0]), chern(c, [1]), chern(c, [0, 1])]
first = np.array([hop(hw, 0, 1, d) for d in DELTA])
assert np.ptp(first.real) < 1e-5 and np.abs(first.imag).max() < 1e-5
t1 = first[0].real
t3 = hop(hw, 0, 1, -2 * DELTA[0]).real
second = np.array([hop(hw, 0, 0, d) for d in SECOND])
second_b = np.array([hop(hw, 1, 1, d) for d in SECOND])
assert np.abs(second - second[0]).max() < 1e-5
assert np.abs(second_b - second.conj()).max() < 1e-5
t2, phi = abs(second[0]), np.angle(-second[0])
eps = hop(hw, 0, 0, (0, 0)).real

# full Wannier interpolation at a momentum away from the mesh
xt, yt = 0.13, 0.29
hi = np.zeros((2, 2), dtype=complex)
for a in (0, 1):
    for b in (0, 1):
        for r1 in range(-5, 7):
            for r2 in range(-5, 7):
                d = np.array([r1, r2]) + SITE[b] - SITE[a]
                hi[a, b] += hop(hw, a, b, d) * wave(xt, yt, d)
interp_err = np.abs(np.linalg.eigvalsh((hi + hi.conj().T) / 2)
                    - bloch(xt, yt, THETA, W)[0][:2]).max()
assert interp_err < 0.02


# ---- truncated Haldane model ----
def haldane(third):
    f = t1 * sum(wave(KX, KY, d) for d in DELTA)
    f = f + third * sum(wave(KX, KY, -2 * d) for d in DELTA)
    f = f * wave(KX, KY, DELTA[0]).conj()        # periodic in momentum
    h = np.zeros((NK, NK, 2, 2), dtype=complex)
    for s, sign in ((0, 1), (1, -1)):
        h[:, :, s, s] = eps - 2 * t2 * sum(
            np.cos(np.angle(wave(KX, KY, d)) + sign * phi) for d in SECOND)
    h[:, :, 0, 1], h[:, :, 1, 0] = f, f.conj()
    return np.linalg.eigh(h)


e_min, v_min = haldane(0.0)
e_third, _ = haldane(t3)
rms_min = np.sqrt(np.mean((e_min - e[:, :, :2])**2))
rms_third = np.sqrt(np.mean((e_third - e[:, :, :2])**2))
ch_model = chern(np.swapaxes(v_min, 2, 3)[..., None, None], [0])
assert round(ch[0]) == round(ch_model) == int(np.sign(np.sin(phi)))
assert round(ch[1]) == -round(ch[0]) and round(ch[2]) == 0
gap_corner = e[NK // 2, NK // 2, 1] - e[NK // 2, NK // 2, 0]
gap_formula = 6 * np.sqrt(3) * t2 * abs(np.sin(phi))
# the formula leaves out hops beyond second neighbours
assert abs(gap_formula / gap_corner - 1) < 0.15

# ---- weak tunnelling: bare orbitals, phases by real-space quadrature ----
WEAK = 0.01
ew, cw = mesh(THETA, WEAK)
hww, orb, _ = wannier(THETA, ew, cw)
t1_weak = hop(hww, 0, 1, DELTA[0]).real
bare = hop(hww, 0, 0, SECOND[0])
t2_bare, phi_bare = abs(bare), np.degrees(np.angle(-bare))
assert abs(phi_bare - 120) < 0.05
home = np.exp(-2j * np.pi * (KX * SITE[0, 0] + KY * SITE[0, 1]))
fine = (orb * home[:, :, None, None]).transpose(2, 0, 3, 1)
fine = fine.reshape(S * NK, S * NK) / NK**2
freq = (rng[:, None] + fr[None, :]).ravel()


def orbital(u, v):
    return (np.exp(2j * np.pi * np.outer(u, freq)) @ fine
            @ np.exp(2j * np.pi * np.outer(freq, v)))


pts = np.arange(-60, 84) / 24
area = (1 / 24)**2
phi_a = orbital(pts, pts)
assert abs((np.abs(phi_a)**2).sum() * area - 1) < 1e-3
assert np.abs(phi_a.imag).max() < 1e-3 * np.abs(phi_a).max()
pattern = sum(np.exp(2j * np.pi * (q[0] * pts[:, None] + q[1] * pts[None, :]))
              for q in Q)
bond_phase, t1_quad = [], []
for R in ((1, 0), (0, 1), (1, 1)):
    phi_b = orbital(R[0] - pts, R[1] - pts)
    integral = (phi_a.real * phi_b.real * pattern).sum() * area
    middle = sum(np.exp(1j * np.pi * (q @ np.array(R))) for q in Q)
    ratio = integral / middle
    assert abs(ratio.imag) < 1e-2 * abs(ratio)
    # trial-orbital mixing changes the weak hopping slightly
    assert abs(WEAK * ratio.real / t1_weak - 1) < 2e-2
    bond_phase.append(np.degrees(np.angle(integral)))
    t1_quad.append(WEAK * ratio.real)

# ---- loss of the honeycomb description at larger twist ----
GAMMA = (1/3, -1/3)


def gamma_overlap(theta):
    lev, cc = bloch(*GAMMA, theta, W)
    s = np.linalg.svd(projection(*GAMMA, theta, cc), compute_uv=False)
    return s[-1], lev


BIG = 4.0
s_small, s_big = gamma_overlap(THETA)[0], gamma_overlap(BIG)[0]
assert s_small > 0.3 and s_big < 1e-6
lo, hi_t = THETA, BIG
for _ in range(16):
    mid = (lo + hi_t) / 2
    if gamma_overlap(mid)[0] > 1e-3:
        lo = mid
    else:
        hi_t = mid
theta_c = (lo + hi_t) / 2
lev_c = gamma_overlap(theta_c)[1]
assert lev_c[2] - lev_c[1] < 0.01
eb, cb = mesh(BIG, W)
ch_big = [chern(cb, [0]), chern(cb, [0, 1])]
assert round(ch_big[1]) != 0
# formal limit of dominant kinetic energy, reached with a very large angle
FORMAL = 30.0
free = gamma_overlap(FORMAL)[1] - HB2M * gsize(FORMAL)**2 / 3
free_formula = np.array([-np.sqrt(3) * V - W, -2 * W, -np.sqrt(3) * V + W])
assert np.abs(free - free_formula).max() < 0.3


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("effective mass", MASS, "m_e", 2)
show("monolayer lattice constant", A0, "nm", 2)
show("potential V", V, "meV", 1)
show("tunnelling w", W, "meV", 1)
show("twist angle", THETA, "deg", 2)
show("moire period", period(THETA), "nm", 3)
show("hbar^2/2m", HB2M, "meV nm^2", 3)
show("harmonic well quantum", well_quantum(THETA), "meV", 3)
show("smallest projection singular value on mesh", smin)
show("mean orbital energy", eps, "meV")
show("t1", t1, "meV", 5)
show("t2", t2, "meV", 5)
show("phi", np.degrees(phi), "deg", 3)
show("t3", t3, "meV", 5)
show("lower band minimum on mesh", e[:, :, 0].min(), "meV")
show("upper band maximum on mesh", e[:, :, 1].max(), "meV")
show("smallest direct gap, bands 2-3", gap23, "meV")
show("gap at kappa_b, continuum", gap_corner, "meV", 5)
show("gap at kappa_b, t2 formula", gap_formula, "meV", 5)
show("Chern number band 1", ch[0], "", 3)
show("Chern number band 2", ch[1], "", 3)
show("Chern number of lower model band", ch_model, "", 3)
show("rms band error, t1 and t2 only", rms_min, "meV", 5)
show("rms band error, t3 added", rms_third, "meV", 5)
print(f"Wannier interpolation error off mesh: {interp_err:.2e} meV")
show("weak tunnelling w", WEAK, "meV", 3)
show("weak: t2", t2_bare, "meV", 5)
show("weak: phi", phi_bare, "deg", 4)
show("weak: t1/w from bands", t1_weak / WEAK, "", 6)
show("weak: t1/w from quadrature", t1_quad[0] / WEAK, "", 6)
for name, ang in zip(("a1/2", "a2/2", "(a1+a2)/2"), bond_phase):
    show(f"overlap phase, bond midpoint {name}", ang, "deg", 3)
show("singular value at gamma, 1.2 deg", s_small)
print(f"singular value at gamma, 4 deg: {s_big:.1e}")
show("twist of level crossing at gamma", theta_c, "deg", 3)
show("4 deg: Chern number band 1", ch_big[0], "", 3)
show("4 deg: total Chern number bands 1+2", ch_big[1], "", 3)
show("4 deg: smallest direct gap, bands 2-3",
     (eb[:, :, 2] - eb[:, :, 1]).min(), "meV")
for i in range(3):
    print(f"kinetic limit, gamma level {i+1}: {free[i]:.3f} meV, "
          f"formula {free_formula[i]:.3f} meV")
print("finished without a failed check")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 259, in <module>
    assert round(ch_big[1]) != 0
           ^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The failed check required a nonzero total Chern number for the two lowest bands at 4 degrees. The C3 eigenvalues there predict a total of −1 modulo 3, so I attribute the computed zero to the 12 × 12 mesh, which is too coarse for Berry curvature concentrated near gamma when bands 2 and 3 lie close. The 4 degree case now uses a 48 × 48 mesh with a smaller plane-wave cutoff, enough for its weak potential; the failed check stays unchanged, and the value from the 12 × 12 submesh is printed beside the new one. New checks compare Chern numbers at both twists with numerically computed C3 eigenvalues and require every plaquette phase at 4 degrees to stay below 2 rad; no tolerance is widened.

The change:

```diff
@@ -28,4 +28,6 @@
 DELTA = np.array([[1/3, -2/3], [1/3, 1/3], [-2/3, 1/3]])
 SECOND = np.array([[1, 0], [-1, 1], [0, -1]])
+GAMMA = (1/3, -1/3)
+CORNERS = ((0.0, 0.0), (2/3, 1/3), GAMMA)        # kappa_b, kappa_t, gamma
 
 
@@ -43,5 +45,5 @@
 
 
-def bloch(x, y, theta, w, nb=3):
+def bloch(x, y, theta, w, nb=3, cut=CUT):
     """Lowest nb levels and plane-wave coefficients at k = x g1 + y g2."""
     lab = -np.ones((2, S, S), dtype=int)
@@ -49,5 +51,5 @@
     for layer in (0, 1):
         p2 = norm2(x, y, layer)
-        mask = p2 < CUT
+        mask = p2 < cut
         num = int(mask.sum())
         lab[layer][mask] = np.arange(count, count + num)
@@ -74,25 +76,54 @@
 
 
-def mesh(theta, w):
-    e = np.zeros((NK, NK, 3))
-    c = np.zeros((NK, NK, 3, 2, S, S), dtype=complex)
-    for i in range(NK):
-        for j in range(NK):
-            e[i, j], c[i, j] = bloch(fr[i], fr[j], theta, w)
+def mesh(theta, w, nk=NK, cut=CUT):
+    f = (np.arange(nk) - nk // 2) / nk
+    e = np.zeros((nk, nk, 3))
+    c = np.zeros((nk, nk, 3, 2, S, S), dtype=complex)
+    for i in range(nk):
+        for j in range(nk):
+            e[i, j], c[i, j] = bloch(f[i], f[j], theta, w, cut=cut)
     return e, c
+
+
+def plaquettes(c, bands):
+    """Phase of the Berry loop around every mesh cell for a group of bands."""
+    u = c[:, :, bands]
+
+    def link(axis):
+        other = np.roll(u, -1, axis=axis)
+        if axis == 0:
+            other[-1] = np.roll(other[-1], -1, axis=3)
+        else:
+            other[:, -1] = np.roll(other[:, -1], -1, axis=4)
+        return np.linalg.det(np.einsum("xymlij,xynlij->xymn", u.conj(), other))
+    l1, l2 = link(0), link(1)
+    loop = l1 * np.roll(l2, -1, 0) * np.roll(l1, -1, 1).conj() * l2.conj()
+    return np.angle(loop)
 
 
 def chern(c, bands):
     """Lattice Chern number of a group of bands, with A = i<u|grad u>."""
-    u = c[:, :, bands]
-    right, up = np.roll(u, -1, axis=0), np.roll(u, -1, axis=1)
-    right[-1] = np.roll(right[-1], -1, axis=3)
-    up[:, -1] = np.roll(up[:, -1], -1, axis=4)
-
-    def link(other):
-        return np.linalg.det(np.einsum("xymlij,xynlij->xymn", u.conj(), other))
-    l1, l2 = link(right), link(up)
-    loop = l1 * np.roll(l2, -1, 0) * np.roll(l1, -1, 1).conj() * l2.conj()
-    return -np.angle(loop).sum() / (2 * np.pi)
+    return -plaquettes(c, bands).sum() / (2 * np.pi)
+
+
+def c3_charge(theta, bands):
+    """Sum of m over bands and corners, C3 eigenvalue exp(2 pi i m/3)."""
+    total = 0
+    for x, y in CORNERS:
+        _, c = bloch(x, y, theta, W)
+        for band in bands:
+            value = 0
+            for s in (0, 1):
+                ox, oy = x - s * 2/3, y - s / 3
+                px, py = n1 + ox, n2 + oy
+                mask = norm2(x, y, s) < CUT
+                m1 = np.rint(-py - ox).astype(int)[mask] + NG
+                m2 = np.rint(px - py - oy).astype(int)[mask] + NG
+                value += np.sum(c[band, s][m1, m2].conj() * c[band, s][mask])
+            assert abs(abs(value) - 1) < 1e-6
+            m = np.angle(value) / (2 * np.pi / 3)
+            assert abs(m - round(m)) < 1e-5
+            total += round(m)
+    return total
 
 
@@ -144,4 +175,6 @@
 assert gap23 > 0
 ch = [chern(c, [0]), chern(c, [1]), chern(c, [0, 1])]
+for value, group in zip(ch, ([0], [1], [0, 1])):
+    assert (round(value) - c3_charge(THETA, group)) % 3 == 0
 first = np.array([hop(hw, 0, 1, d) for d in DELTA])
 assert np.ptp(first.real) < 1e-5 and np.abs(first.imag).max() < 1e-5
@@ -232,8 +265,6 @@
     t1_quad.append(WEAK * ratio.real)
 
+
 # ---- loss of the honeycomb description at larger twist ----
-GAMMA = (1/3, -1/3)
-
-
 def gamma_overlap(theta):
     lev, cc = bloch(*GAMMA, theta, W)
@@ -255,7 +286,17 @@
 lev_c = gamma_overlap(theta_c)[1]
 assert lev_c[2] - lev_c[1] < 0.01
-eb, cb = mesh(BIG, W)
+# Berry curvature is concentrated near gamma here, so the mesh is finer;
+# the kinetic energy is large, so fewer plane waves suffice
+NK_BIG, CUT_BIG = 48, 9.3
+eb, cb = mesh(BIG, W, NK_BIG, CUT_BIG)
 ch_big = [chern(cb, [0]), chern(cb, [0, 1])]
+phase_big = np.abs(plaquettes(cb, [0, 1])).max()
+step = NK_BIG // NK
+ch_coarse = chern(cb[::step, ::step], [0, 1])
+charge_big = c3_charge(BIG, [0, 1])
+assert phase_big < 2.0
 assert round(ch_big[1]) != 0
+assert (round(ch_big[1]) - charge_big) % 3 == 0
+assert charge_big % 3 == 2
 # formal limit of dominant kinetic energy, reached with a very large angle
 FORMAL = 30.0
@@ -285,5 +326,5 @@
 show("lower band minimum on mesh", e[:, :, 0].min(), "meV")
 show("upper band maximum on mesh", e[:, :, 1].max(), "meV")
-show("smallest direct gap, bands 2-3", gap23, "meV")
+show("smallest direct gap on mesh, bands 2-3", gap23, "meV")
 show("gap at kappa_b, continuum", gap_corner, "meV", 5)
 show("gap at kappa_b, t2 formula", gap_formula, "meV", 5)
@@ -306,5 +347,8 @@
 show("4 deg: Chern number band 1", ch_big[0], "", 3)
 show("4 deg: total Chern number bands 1+2", ch_big[1], "", 3)
-show("4 deg: smallest direct gap, bands 2-3",
+show("4 deg: same total on the 12 x 12 submesh", ch_coarse, "", 3)
+print(f"4 deg: total Chern number modulo 3 from C3: {charge_big % 3}")
+show("4 deg: largest plaquette phase", phase_big, "rad", 3)
+show("4 deg: smallest direct gap on mesh, bands 2-3",
      (eb[:, :, 2] - eb[:, :, 1]).min(), "meV")
 for i in range(3):
```

The mended program passes:

```
effective mass: 0.60 m_e
monolayer lattice constant: 0.35 nm
potential V: 10.0 meV
tunnelling w: 8.0 meV
twist angle: 1.20 deg
moire period: 16.712 nm
hbar^2/2m: 63.500 meV nm^2
harmonic well quantum: 24.938 meV
smallest projection singular value on mesh: 0.9796
mean orbital energy: -29.4226 meV
t1: 0.17181 meV
t2: 0.01341 meV
phi: 125.929 deg
t3: -0.00494 meV
lower band minimum on mesh: -29.8792 meV
upper band maximum on mesh: -28.8729 meV
smallest direct gap on mesh, bands 2-3: 12.0580 meV
gap at kappa_b, continuum: 0.11242 meV
gap at kappa_b, t2 formula: 0.11285 meV
Chern number band 1: 1.000
Chern number band 2: -1.000
Chern number of lower model band: 1.000
rms band error, t1 and t2 only: 0.00720 meV
rms band error, t3 added: 0.00083 meV
Wannier interpolation error off mesh: 1.08e-08 meV
weak tunnelling w: 0.010 meV
weak: t2: 0.00193 meV
weak: phi: 120.0001 deg
weak: t1/w from bands: 0.019275
weak: t1/w from quadrature: 0.019275
overlap phase, bond midpoint a1/2: -60.000 deg
overlap phase, bond midpoint a2/2: 60.000 deg
overlap phase, bond midpoint (a1+a2)/2: 180.000 deg
singular value at gamma, 1.2 deg: 0.9820
singular value at gamma, 4 deg: 8.2e-14
twist of level crossing at gamma: 3.065 deg
4 deg: Chern number band 1: 1.000
4 deg: total Chern number bands 1+2: 2.000
4 deg: same total on the 12 x 12 submesh: 0.000
4 deg: total Chern number modulo 3 from C3: 2
4 deg: largest plaquette phase: 0.382 rad
4 deg: smallest direct gap on mesh, bands 2-3: 1.4967 meV
kinetic limit, gamma level 1: -25.346 meV, formula -25.321 meV
kinetic limit, gamma level 2: -16.022 meV, formula -16.000 meV
kinetic limit, gamma level 3: -9.422 meV, formula -9.321 meV
finished without a failed check
```
